**1. The result**

Take a CASSCF state with inactive orbitals i (doubly filled), active orbitals t and virtual orbitals a (empty). Let n be the occupation of t. Rotate t with one outside orbital by an angle θ, keeping the CI coefficients fixed. The second derivative of the energy at θ = 0 is

E″ = 2 n ω + P  (active-virtual)

E″ = 2 (2 − n) ω + P  (inactive-active).

Here ω is the mean energy cost of moving one electron between the two orbitals, and P comes from moving a pair. Each rotation has its own ω and P. The first term is proportional to the number of electrons, or of holes, that the rotation can act on. The second is not always proportional to it: in general it is bounded by the square root of that number. The linear law therefore needs a condition on the pair term, found in section 4.

A small E″ means a flat energy curve. This slows optimizers whose steps are damped or scaled without regard to the small curvature, and it lets an energy test pass while the orbital is still wrong. It does not by itself slow an exact Newton step near the minimum, because the gradient shrinks together with the curvature.

**2. The second derivative**

Atomic units are used in the algebra. The operator

E_pq = Σ_σ a†_pσ a_qσ

moves an electron from orbital q to orbital p, summed over spin σ. With subscripts, E is this operator; without them, it is the energy of the unrotated state |0⟩. Orbitals and coefficients are real. The active orbitals are natural orbitals, so n = ⟨0|E_tt|0⟩ is an eigenvalue of the active density matrix.

For an active-virtual rotation set

κ = E_at − E_ta,  |θ⟩ = exp(θκ)|0⟩.

Since [κ, a†_tσ] = a†_aσ and [κ, a†_aσ] = −a†_tσ, the orbital t becomes t cos θ + a sin θ. The operator κ is real and antisymmetric, κ† = −κ, so

E(θ) = ⟨0|exp(−θκ) H exp(θκ)|0⟩.

Expanding both exponentials to second order gives

E″ = ⟨0|Hκ²|0⟩ − 2⟨0|κHκ|0⟩ + ⟨0|κ²H|0⟩.

The first and last terms are equal for real functions. In the middle term ⟨0|κ is minus the bra of κ|0⟩, which turns the sign around:

E″ = 2⟨κ0|H|κ0⟩ + 2⟨0|Hκ²|0⟩.  (1)

Half of κ now drops out. Orbital a is empty, so E_ta|0⟩ = 0 and

κ|0⟩ = E_at|0⟩.

Applying κ again,

κ²|0⟩ = E_at²|0⟩ − E_ta E_at|0⟩.

The commutator [E_ta, E_at] = E_tt − E_aa, with E_ta|0⟩ = 0 and E_aa|0⟩ = 0, gives

E_ta E_at|0⟩ = E_tt|0⟩.  (2)

Projecting (2) on ⟨0| shows that the squared norm of κ|0⟩ is n. This is the origin of the occupation factor: the rotation changes the state only through the electrons present in t.

The inactive-active case is its mirror image. With κ = E_ti − E_it, the full orbital i cannot accept an electron, so E_it|0⟩ = 0 and κ|0⟩ = E_ti|0⟩. The commutator [E_it, E_ti] = E_ii − E_tt gives

E_it E_ti|0⟩ = (2 − E_tt)|0⟩,

and the squared norm of κ|0⟩ is 2 − n. The rotation now acts through the holes in t.

Write m for the squared norm: m = n for active-virtual and m = 2 − n for inactive-active rotations. If m = 0, then κ|0⟩ = 0 and exp(θκ)|0⟩ = |0⟩ at every angle. The rotation is then redundant: it has no gradient and no curvature, and a Newton step along it would be zero divided by zero. An orbital near this limit is nearly redundant.

**3. First contribution: moving one electron**

Let X be E_at or E_ti. Insert κ²|0⟩ into (1):

E″ = 2⟨X0|H|X0⟩ − 2⟨0|H X†X|0⟩ + 2⟨0|H X²|0⟩.

In the second term, X†X|0⟩ is E_tt|0⟩ or (2 − E_tt)|0⟩. Both lie in the active space, that is, among the states with i full and a empty. The CI vector is an eigenvector in that space, so the projection of H|0⟩ on it is E|0⟩. Hence

⟨0|H X†X|0⟩ = E⟨0|X†X|0⟩ = E m.

Define the mean energy cost of the replacement by

ω = ⟨X0|H|X0⟩/m − E,

and the pair term by

P = 2⟨0|H X²|0⟩.

The result is

E″ = 2mω + P.  (3)

Both formulas of section 1 are contained in (3). The derivation uses the CI eigenvalue equation, but not that the orbitals are already optimal.

In a finite basis ω remains bounded as m goes to zero, because it is a difference of two energy averages. The first term therefore vanishes at least as fast as m. It need not be strictly proportional to m along a series of molecules or geometries, since ω may change as well.

**4. Second contribution: moving a pair**

For X = E_at, two replacements of the same spin give zero. The two orders of the opposite-spin replacements are equal, so X²|0⟩ is twice the state in which a pair has moved from t to a. Its squared norm is 4d, where d is the probability that t is doubly filled. The number operators n_α and n_β take the values 0 and 1, and for those values n_α n_β ≤ (n_α + n_β)/2. Hence d ≤ n/2 and

‖X²|0⟩‖² ≤ 2n.

For the inactive-active rotation the same argument with holes gives 2(2 − n). By the Cauchy-Schwarz inequality

|P| ≤ 2B√(2m),

where B is the norm of that part of H|0⟩ in which a is doubly filled, or i is empty. A square root vanishes more slowly than m, so this general bound does not establish the linear law.

One correlated singlet pair shows what decides the matter. Let s be the strongly and t the weakly occupied orbital:

|0⟩ = c₀|s²⟩ + c₁|t²⟩,  c₀² + c₁² = 1,

with any inactive orbitals left unwritten. Then n_t = 2c₁² and n_s = 2c₀², so 2 − n_s = n_t. The two weak rotations, t with a and s with i, have the same m = 2c₁².

Moving a pair from orbital p to orbital q has the matrix element K_pq = (pq|pq), the exchange integral. For the rotation of t with a, X²|0⟩ = 2c₁|a²⟩, and therefore

P = 4c₁(c₀K_sa + c₁K_ta).  (4)

The first part contains a single power of c₁, hence √m. The CI equation relates it to the coupling that created the occupation. Its row for |t²⟩ is

c₀K_st + c₁E_tt = c₁E,

where E_tt in this equation denotes the energy of the configuration |t²⟩. With Δ = E_tt − E this becomes

c₀K_st = −c₁Δ.

Set ρ = K_sa/K_st. Then 4c₀c₁K_sa = 4c₁ρ(c₀K_st) = −4c₁²ρΔ = −2mρΔ. The other part of (4) is 4c₁²K_ta = 2mK_ta. Equation (3) becomes

E″ = 2m(ω + K_ta − ρΔ).  (5)

The square root has gone because c₁ is itself proportional to K_st. If ρ stays bounded while m decreases, and ω and Δ stay finite, the whole curvature is of order m.

For the rotation of s with i, X²|0⟩ = 2c₁|s²t²⟩ with i empty. The Hamiltonian connects it to |i²s²⟩ through K_it and to |i²t²⟩ through K_is. The same steps give (5) with K_ta replaced by K_is and ρ = K_it/K_st.

The three terms in the bracket have distinct meanings. The cost ω resists the rotation, and K_ta adds to it. The term −ρΔ favors it, since rotating t toward a gives the pair access to the coupling K_sa. If

ρΔ > ω + K_ta,

the curvature is negative. The outside orbital then offers enough correlation energy to make the present choice of t unstable.

The linear law fails clearly if K_st goes to zero while K_sa stays fixed. For positive K_st and Δ, c₀ tends to 1 and c₁ to −√(n/2). The first part of (4) dominates, and

E″ → −2√2 K_sa √n.

Such a point is not a flat minimum. It is a maximum along this rotation, if its gradient vanishes.

A three-orbital model separates the two cases. Its orbital energies are 0, 10 and 15 eV, all Coulomb integrals are 5 eV, and K_ta = 0.5 eV. First let K_sa be half of K_st, so ρ = 0.5. For small K_st, E is close to 5 eV and the configuration |t²⟩ lies at 2 × 10 + 5 = 25 eV, so Δ is about 20 eV. The singlet with one electron in t and one in a lies at 10 + 15 + 5 + 0.5 = 30.5 eV, so ω is about 25.5 eV. Equation (5) predicts

E″/n ≈ 2(25.5 + 0.5 − 0.5 × 20) = 32 eV.

Reducing K_st from 2 to 0.25 eV lowers n from 0.0194 to 0.00031, while the computed E″/n moves from 32.2 to 32.0 eV. With K_sa held at 0.5 eV and K_st reduced to 0.002 eV, the computed E″/√n is −1.407 eV, against the limit −1.414 eV.

**5. Weighing the terms in LiH**

Now take LiH with CASSCF(2,2) in the 6-31G basis. Li 1s is inactive, the bonding σ and antibonding σ* orbitals are active, and a is the lowest virtual of σ type. The small basis and active space leave out most of the dynamical correlation, and rotations into π orbitals are not examined. The numbers illustrate the curvature at this level of theory; they are not predictions for experiment. Curvatures are quoted in eV, with the angle in radians.

At a bond length of 1.6 Å the occupations are 1.9594 for σ and 0.0406 for σ*. For the rotation of σ* with a, ω = 18.289 eV, and the one-electron term is

2 × 0.0406 × 18.289 = 1.485 eV.

The pair term is −0.028 eV, so

E″ = 1.485 − 0.028 = 1.457 eV (0.0535 hartree).

The pair formula gives the same value from its parts. With K_ta = 0.220 eV, ρ = 0.0249 and Δ = 22.93 eV,

E″ = 2 × 0.0406 × (18.289 + 0.220 − 0.571) = 1.457 eV.

The pair term is small here because K_ta and ρΔ are both small beside ω: the chosen virtual couples to the σ pair far more weakly than σ* does. At all three bond lengths studied (1.6, 2.4 and 3.2 Å), P is below 2 percent of the one-electron term for both weak rotations. Part of this smallness is a cancellation between the exchange term and ρΔ: for the σ*-virtual rotation at 3.2 Å they are about 5 and 7 percent of ω.

Compare this with the rotation of σ with the same virtual, where E″ = 24.13 eV. The ratio of the curvatures is

24.13/1.457 = 16.6,

whereas the ratio of the occupations is 1.9594/0.0406 = 48. The difference comes mainly from ω, which is 6.11 eV for σ and 18.29 eV for σ*. Moving an electron out of σ acts only on |σ²⟩ and leaves a singly excited configuration. Moving one out of σ* acts on |σ*²⟩ and leaves one electron in σ* and one in a, which is doubly excited relative to |σ²⟩. This larger cost offsets part of the small occupation. The ω values alone reduce the ratio from 48 to about 16.1, and the pair terms raise it slightly, to 16.6.

On the inactive side, the rotation of 1s with σ has m = 2 − 1.9594 = 0.0406 and ω = 80.65 eV, so

E″ = 2 × 0.0406 × 80.65 − 0.076 = 6.47 eV.

The rotation of 1s with σ* has m = 1.9594 and E″ = 272.8 eV, which is 42 times steeper. The flattening by the small number of holes is plain in this comparison. In absolute terms, however, 6.47 eV is larger than the 1.457 eV of the σ*-virtual rotation, although m is the same: opening the 1s shell costs much more energy. An occupation near two is thus a warning about relative flatness, and the depth of the inactive orbital matters as well.

Stretching the bond makes σ* a real participant. At 3.2 Å its occupation is 0.361, which is 8.9 times the value at 1.6 Å. The σ*-virtual curvature rises to 7.28 eV, a factor of 5.0. The curvature per unit occupation falls from 35.9 to 20.2 eV, largely because ω falls from 18.3 to 10.3 eV. Occupation explains the direction of the change, but not the whole of its size.

**6. What flatness does to the optimizer**

Near a minimum along one rotation, let h = E″ and let δ be the remaining error in the angle. To leading order

energy error = hδ²/2,  gradient g = hδ.

A Newton step subtracts g/h = δ. The small factor m cancels, and the error is removed to this order. Small curvature becomes harmful when something of fixed size enters next to it.

The first such quantity is a level shift μ, added to the curvature for safety. The step is −g/(h + μ), and the new error is

δ′ = δ − hδ/(h + μ) = δ μ/(h + μ).  (6)

To reduce the error by a factor R takes

N = ln R / ln(1 + h/μ)

steps. For h much smaller than μ this tends to (μ/h) ln R. If h is proportional to m, the count then grows as 1/m.

For LiH at 1.6 Å take μ = 10 eV and R = 1000. The σ*-virtual rotation has the factor

10/(10 + 1.457) = 0.873,

so N = 6.908/0.136 = 50.8. Steps followed on the actual energy curve, with the CI vector and all other rotations frozen, reach the target after 51. For the σ-virtual rotation the factor is 0.293, and 6 steps suffice. Without the shift, using the curvature at the minimum, the two rotations need 2 and 1 steps. The stall therefore comes from the shift acting on a small curvature, not from the small curvature alone.

An error in an approximate Hessian acts in the same way. If h̃ is used in place of h, then δ′ = (1 − h/h̃)δ. An overestimate by ε gives (6) with ε in place of μ. An underestimate with 0 < h̃ < h/2 makes the error grow, and a negative h̃ sends the step the wrong way. An absolute error that is harmless for a steep rotation can thus spoil a flat one.

The second fixed quantity is a common step length. In steepest descent every angle is changed by −αg, so its error is multiplied by 1 − αh if couplings between rotations are neglected. The steepest rotation requires α < 2/h_max for convergence. With α = 1/h_max, flat directions improve by only the fraction h/h_max per step. Take for h_max the largest of the four curvatures computed, 272.8 eV for the 1s-σ* rotation; rotations not computed, such as 1s with the virtuals, may be steeper and would raise the count. With h = 1.457 eV the fraction is 0.0053. A thousandfold reduction would then need about 1300 steps. This is an estimate from the curvatures, not a calculation that was run.

The third fixed quantity is the convergence threshold. With the other variables fixed, an energy error ε_E permits an angle error

δ = √(2ε_E/h).

For ε_E = 10⁻⁶ eV this is 0.0012 rad for the σ*-virtual rotation and 0.0003 rad for the σ-virtual one. A gradient threshold ε_g permits δ = ε_g/h, which grows faster still as h decreases. The orbital itself is then poorly fixed, but this need not spoil one-electron properties. With the CI vector frozen, such an expectation value changes to first order by 2m|Oδ| in magnitude, where O is the matrix element of the property between the two orbitals. A small m therefore limits this error too.

**7. A separate contribution: coupling to the CI vector**

So far the CI coefficients were frozen. An optimizer may alternate between solving the CI problem and improving the orbitals, and this can be slow for a different reason. Let the vector c contain small changes of the CI state away from the solution. Near a minimum the energy change is

½hθ² + θ bᵀc + ½cᵀAc,

where b is the orbital-CI coupling and A the CI curvature matrix. Solving the CI problem at fixed θ gives c = −A⁻¹bθ. Minimizing over θ at that fixed c gives

θ′ = −bᵀc/h = rθ,  r = bᵀA⁻¹b/h.

If c follows θ at every angle, substituting c = −A⁻¹bθ in the energy gives the relaxed curvature h_rel = h − bᵀA⁻¹b. Therefore

r = 1 − h_rel/h.

The alternation is slow when relaxing the CI vector removes most of the curvature, so that r is near 1. The size of h alone does not decide this.

For the σ*-virtual rotation in LiH at 1.6 Å, h = 1.4566 eV and h_rel = 1.4378 eV, so r = 0.013. If only this angle is varied, each alternation leaves about 1 percent of its error, although the curve is flat. At 3.2 Å the curve is five times steeper, yet r is larger, 0.034. For this angle taken alone, coupling to the CI vector is thus not a serious obstacle, and over the three bond lengths its trend is opposite to that of the flatness. With all orbitals free, the alternation can be much slower.

**8. Consequences for a calculation**

The diagnosis starts from the three quantities m, ω and P. At a minimum, a small m with a small positive E″ means that the orbital is poorly determined by the energy. A smaller level shift near convergence, an accurate curvature for the flat rotations and a test on the undamped Newton step address the causes found in section 6. A damped or scaled step is no such test, since it can be small while the error is still large. Removing the orbital from the active space makes the nearly redundant rotation exactly redundant, but the orbital's rotations with weakly occupied orbitals that stay active can be equally flat. The removal also changes the wave function and must be justified by the chemistry, including other geometries where the occupation may be larger.

If E″ is negative for the lowest CI state, the situation is different even when m is tiny. The active orbital is then a poor choice, and the optimizer should be allowed to leave it. In the pair model this happens when the coupling ratio ρ exceeds (ω + K)/Δ, with K the exchange integral of the two rotated orbitals. This threshold can lie above or below 1: it is about 26/20 = 1.3 in the three-orbital model and (18.289 + 0.220)/22.93 = 0.81 for the σ*-virtual rotation of LiH at 1.6 Å, so the outside orbital need not couple more strongly than the active one. The occupation alone cannot distinguish this case from a flat minimum. For the lowest CI state a negative E″ rules out a minimum, but a positive one does not establish it: E″ is taken with the CI vector and the other rotations frozen, and relaxing them can make the curvature negative. The program's output below gives the computed values for the three-orbital model and for LiH.

Computed values

The program is published apart. Its output:

```
MODEL: orbital energies 0, 1, 2 (eV): 0.0 10.0 15.0
all Coulomb integrals 5.0 eV; K(1,2) 0.5 eV
K(0,1) 2.00 eV, K(0,2) 1.000 eV: n 1.942e-02, E'' 6.2526e-01 eV, E''/n 32.198 eV
K(0,1) 1.00 eV, K(0,2) 0.500 eV: n 4.963e-03, E'' 1.5906e-01 eV, E''/n 32.050 eV
K(0,1) 0.50 eV, K(0,2) 0.250 eV: n 1.248e-03, E'' 3.9941e-02 eV, E''/n 32.012 eV
K(0,1) 0.25 eV, K(0,2) 0.125 eV: n 3.124e-04, E'' 9.9963e-03 eV, E''/n 32.003 eV
K(0,1) 0.002 eV, K(0,2) 0.5 eV: n 2.000e-08, E''/sqrt(n) -1.4069 eV, limit -1.4142 eV
LiH: CASSCF(2,2)/6-31G; m = n or 2-n; curvatures per rad^2
R 1.6 A: n(sigma) 1.95940, n(sigma*) 0.04060, Delta 22.927 eV
  1s-sigma: m 0.04060, omega 80.648, P -0.0758, E'' 6.4727, E''/m 159.430 eV
    K 0.2540 eV, rho 0.0518
  1s-sigma*: m 1.95940, omega 69.481, P 0.5262, E'' 272.8096, E''/m 139.231 eV
  sigma-virt: m 1.95940, omega 6.108, P 0.1973, E'' 24.1315, E''/m 12.316 eV
  sigma*-virt: m 0.04060, omega 18.289, P -0.0284, E'' 1.4566, E''/m 35.878 eV
    K 0.2203 eV, rho 0.0249
  sigma*-virt relaxed E'' 1.4378 eV; alternating factor 0.0129, from curvatures 0.0129
  step test: shift 10.0 eV, start 0.02 rad, error reduction 1000, energy error 1e-06 eV
    sigma-virt: factor 0.2930, steps 6 (predicted 5.6), unshifted 1, hidden angle 2.879e-04 rad
    sigma*-virt: factor 0.8729, steps 51 (predicted 50.8), unshifted 2, hidden angle 1.172e-03 rad
R 2.4 A: n(sigma) 1.87972, n(sigma*) 0.12028, Delta 12.687 eV
  1s-sigma: m 0.12028, omega 70.292, P -0.2417, E'' 16.6676, E''/m 138.574 eV
    K 0.1444 eV, rho 0.0906
  1s-sigma*: m 1.87972, omega 66.193, P 0.9554, E'' 249.8031, E''/m 132.894 eV
  sigma-virt: m 1.87972, omega 5.669, P 0.1931, E'' 21.5051, E''/m 11.441 eV
  sigma*-virt: m 0.12028, omega 12.931, P -0.0488, E'' 3.0618, E''/m 25.456 eV
    K 0.3427 eV, rho 0.0430
  sigma*-virt relaxed E'' 2.9890 eV; alternating factor 0.0238, from curvatures 0.0238
R 3.2 A: n(sigma) 1.63866, n(sigma*) 0.36134, Delta 7.569 eV
  1s-sigma: m 0.36134, omega 65.516, P -0.3146, E'' 47.0324, E''/m 130.162 eV
    K 0.1554 eV, rho 0.0781
  1s-sigma*: m 1.63866, omega 64.282, P 0.6700, E'' 211.3419, E''/m 128.972 eV
  sigma-virt: m 1.63866, omega 6.274, P 0.2830, E'' 20.8443, E''/m 12.720 eV
  sigma*-virt: m 0.36134, omega 10.259, P -0.1329, E'' 7.2809, E''/m 20.150 eV
    K 0.5554 eV, rho 0.0977
  sigma*-virt relaxed E'' 7.0313 eV; alternating factor 0.0343, from curvatures 0.0343
every check passed
```
